# Electron Cooling by Phonons in the Two-Temperature Model

A metal has been heated so that its electrons are hotter than its lattice. Collisions among the electrons are fast enough to keep them in a Fermi distribution $f$ at temperature $T_e$. The phonons have a Bose distribution at temperature $T_L$. The problem is to find how fast the electrons lose energy, first when both temperatures are high on the phonon scale and then when both are low.

The algebra uses atomic units, $\hbar=m=1$, and $\theta=k_BT$ for thermal energies. $N_F$ is the density of states at the Fermi level per spin and per volume, taken as constant over the energies that matter. The metal is in its normal state, and electrons exchange one phonon at a time at the golden-rule rate. The coupling is described by the Eliashberg function

$$\alpha^2F(\omega)=\frac{1}{VN_F}\sum_{kk'}|g_{kk'}|^2\,\delta(\varepsilon_k-\varepsilon_F)\,\delta(\varepsilon_{k'}-\varepsilon_F)\,\delta(\omega-\omega_q),$$

where $V$ is the volume and $q$ is the wave vector transferred from $k$ to $k'$. Its moments are

$$\lambda=2\int\frac{\alpha^2F}{\omega}\,d\omega,\qquad \langle\omega^n\rangle=\frac{2}{\lambda}\int\alpha^2F\,\omega^{n-1}\,d\omega .$$

## (a) Express the power lost by the electrons through $\alpha^2F$ and the two temperatures.

**Solution.** Let $k$ be the upper and $k'$ the lower state of a pair. The transition $k\to k'$ emits a phonon and needs $k$ filled and $k'$ empty; its rate carries the factor $n_L+1$, with $n_L=1/(e^{\omega/\theta_L}-1)$. The reverse transition absorbs the phonon and carries $n_L$. With a factor 2 for spin, the net loss per volume is

$$P=\frac{2}{V}\sum_{kk'}2\pi|g_{kk'}|^2\omega_q\,\delta(\varepsilon_k-\varepsilon_{k'}-\omega_q)\big[f_k(1-f_{k'})(n_L+1)-f_{k'}(1-f_k)n_L\big].$$

The bracket depends on energies alone. Sort the pairs by the lower energy $\varepsilon$ and the phonon energy $\omega$. Phonon and thermal energies are small compared with $\varepsilon_F$, so the coupling may be evaluated with both states on the Fermi surface, where the sum is $VN_F\,\alpha^2F$. Hence

$$P=4\pi N_F\int d\omega\,\alpha^2F\,\omega\int d\varepsilon\,\big\{f(\varepsilon+\omega)[1-f(\varepsilon)](n_L+1)-f(\varepsilon)[1-f(\varepsilon+\omega)]n_L\big\}.$$

Write $x=(\varepsilon-\mu)/\theta_e$, $y=\omega/\theta_e$ and $D_{xy}=(e^x+1)(e^{x+y}+1)$. Then

$$f(\varepsilon)-f(\varepsilon+\omega)=\frac{e^x(e^y-1)}{D_{xy}},\quad f(\varepsilon+\omega)[1-f(\varepsilon)]=\frac{e^x}{D_{xy}},\quad f(\varepsilon)[1-f(\varepsilon+\omega)]=\frac{e^{x+y}}{D_{xy}}.$$

With $n_e=1/(e^y-1)$, and therefore $n_e+1=e^y/(e^y-1)$, the last two expressions equal $[f(\varepsilon)-f(\varepsilon+\omega)]$ times $n_e$ and $n_e+1$. The braces become

$$[f(\varepsilon)-f(\varepsilon+\omega)]\,\big[n_e(n_L+1)-(n_e+1)n_L\big]=[f(\varepsilon)-f(\varepsilon+\omega)]\,(n_e-n_L).$$

The energy integral follows from writing the difference as an integral of the slope:

$$\int[f(\varepsilon)-f(\varepsilon+\omega)]\,d\varepsilon=\int_0^\omega du\int d\varepsilon\,[-f'(\varepsilon+u)]=\omega .$$

Therefore

$$P=4\pi N_F\int\alpha^2F(\omega)\,\omega^2\,[n_e(\omega)-n_L(\omega)]\,d\omega .$$

Here $n_e$ is a Bose function at the electron temperature: the electrons act on each phonon mode as a bath at $T_e$. The power vanishes at $T_e=T_L$ and is positive for $T_e>T_L$.

A check that does not use these identities follows the occupation at each energy:

$$\begin{aligned}\frac{df(\varepsilon)}{dt}=2\pi\int d\omega\,\alpha^2F\,\big\{&[1-f(\varepsilon)]\,[f(\varepsilon+\omega)(n_L+1)+f(\varepsilon-\omega)n_L]\\&-f(\varepsilon)\,[(1-f(\varepsilon-\omega))(n_L+1)+(1-f(\varepsilon+\omega))n_L]\big\}.\end{aligned}$$

Each transition appears once as a gain and once as a loss, so the electron number is conserved. The power is $-2N_F\int\varepsilon\,(df/dt)\,d\varepsilon$. Evaluated numerically for a hot and a cold case, it agrees with the Bose formula to better than one part in $10^7$.

## (b) Find the electronic heat capacity.

**Solution.** For a constant density of states the chemical potential stays fixed. Relative to zero temperature, particles above $\mu$ and holes below it contribute equally to the energy per volume:

$$U(\theta_e)-U(0)=2N_F\cdot2\int_0^\infty\frac{u\,du}{e^{u/\theta_e}+1}=4N_F\theta_e^2\int_0^\infty\frac{x\,dx}{e^x+1}.$$

Expanding the last integrand in powers of $e^{-x}$ gives $1-\tfrac14+\tfrac19-\dots=\pi^2/12$. So

$$U(\theta_e)-U(0)=\frac{\pi^2}{3}N_F\theta_e^2,\qquad \frac{dU}{d\theta_e}=\frac{2\pi^2}{3}N_F\theta_e,\qquad C_e=\frac{2\pi^2}{3}N_Fk_B^2T_e .$$

This is the bare band value. At low temperature, phonon dressing of the electrons changes the heat capacity; that effect is left out here, and it would lower the cooling rates of part (f) through $C_e$.

## (c) Both thermal energies exceed the phonon energies. Find the cooling rate and its first correction.

**Solution.** For small $y$, $e^y-1=y(1+y/2+y^2/6+\dots)$, and inversion gives

$$\frac1{e^y-1}=\frac1y\Big[1-\frac y2+\Big(\frac14-\frac16\Big)y^2+\dots\Big]=\frac1y-\frac12+\frac y{12}+\dots$$

The constant $-\tfrac12$ cancels between the two Bose functions:

$$n_e-n_L=\frac{\theta_e-\theta_L}{\omega}+\frac{\omega}{12}\Big(\frac1{\theta_e}-\frac1{\theta_L}\Big)+\dots=\frac{\theta_e-\theta_L}{\omega}\Big[1-\frac{\omega^2}{12\,\theta_e\theta_L}+\dots\Big].$$

From the definition of the moments, $\int\alpha^2F\,\omega\,d\omega=\lambda\langle\omega^2\rangle/2$ and $\int\alpha^2F\,\omega^3d\omega=\lambda\langle\omega^4\rangle/2$. Therefore

$$P=2\pi N_F\,\lambda\langle\omega^2\rangle(\theta_e-\theta_L)\Big[1-\frac{\langle\omega^4\rangle}{12\langle\omega^2\rangle\theta_e\theta_L}+\dots\Big].$$

Energy balance is $(dU/d\theta_e)\,d\theta_e/dt=-P$. Dividing by $\tfrac{2\pi^2}{3}N_F\theta_e$ cancels $N_F$ and leaves the factor $2\pi\cdot3/(2\pi^2)=3/\pi$. With $\hbar$ restored, the leading term is

$$\frac{dT_e}{dt}=-\gamma\,(T_e-T_L),\qquad \gamma=\frac{3\hbar\,\lambda\langle\omega^2\rangle}{\pi k_BT_e}.$$

This is Allen's rate. The correction multiplies it by $1-\hbar^2\langle\omega^4\rangle/(12\langle\omega^2\rangle k_B^2T_eT_L)$. This form of the correction needs both thermal energies to be large. The leading term itself survives a cold lattice if the electrons are hot enough: for $\theta_L\to0$, $n_L$ vanishes and $n_e\approx\theta_e/\omega-\tfrac12$, so the leading power is multiplied by $1-\langle\omega^3\rangle/(2\langle\omega^2\rangle\theta_e)$, which tends to 1 as $\theta_e$ grows.

The power is linear in the temperature difference, and the factor $1/T_e$ comes from the heat capacity. The combination $\lambda\langle\omega^2\rangle=2\int\alpha^2F\,\omega\,d\omega$ weights stiff phonons more than $\lambda$ does, by two powers of $\omega$: one is the energy of each phonon, the other the width $\omega$ of the electron window found in part (a).

If the lattice warms, its own equation is $C_L\,dT_L/dt=+P$. Subtraction gives

$$\frac{d(T_e-T_L)}{dt}=-P\Big(\frac1{C_e}+\frac1{C_L}\Big)=-\gamma\Big(1+\frac{C_e}{C_L}\Big)(T_e-T_L).$$

Thus $\gamma$ by itself governs the difference when $C_L\gg C_e$.

## (d) Integrate the leading law at fixed lattice temperature.

**Solution.** Put $a=3\lambda\langle\omega^2\rangle/\pi$, so that $\gamma=a/\theta_e$. Then

$$\frac{\theta_e}{\theta_e-\theta_L}\,d\theta_e=\Big(1+\frac{\theta_L}{\theta_e-\theta_L}\Big)d\theta_e=-a\,dt .$$

Integration from $\theta_0$ at time zero to $\theta_1$ at time $t$ gives

$$at=\theta_0-\theta_1+\theta_L\ln\frac{\theta_0-\theta_L}{\theta_1-\theta_L}.$$

While $\theta_e\gg\theta_L$ the first part dominates and the temperature falls linearly, $\theta_e\approx\theta_0-at$. Close to equilibrium the logarithm dominates and the difference decays exponentially at the rate $a/\theta_L$. A single exponential fitted to the whole curve would therefore return a rate that depends on the fitted interval.

## (e) Find $\alpha^2F$ at low frequency for a clean three-dimensional metal.

**Solution.** Take free electrons and longitudinal phonons with $\omega_q=sq$. Screening is assumed to reduce the coupling at long wavelength to a local energy shift $D\,\nabla\!\cdot u$, with constant $D$ and lattice displacement $u$. In a crystal of mass density $\rho$, one phonon has the squared amplitude $1/(2\rho V\omega_q)$, and the divergence supplies $q^2$:

$$|g|^2=\frac{D^2q^2}{2\rho Vsq}=\frac{D^2q}{2\rho sV}.$$

For given $q$, the two Fermi-surface conditions give, with $\mu$ now the cosine between $k$ and $q$,

$$J(q)=\frac1{4\pi^2}\int k^2dk\int_{-1}^{1}d\mu\;\delta\Big(\frac{k^2-k_F^2}{2}\Big)\,\delta\Big(kq\mu+\frac{q^2}{2}\Big).$$

The first delta function sets $k=k_F$ and contributes $1/k_F$, leaving $k_F^2/k_F=k_F$. The second contributes $1/(k_Fq)$ if its root $\mu=-q/(2k_F)$ lies in range. Thus $J=1/(4\pi^2q)$ for $q<2k_F$ and zero beyond. Keeping the phonon energy in the second delta function moves the root by $s/k_F$ but not the factor $1/(k_Fq)$, so inside the allowed range nothing changes.

With $N_F=k_F/(2\pi^2)$,

$$\alpha^2F(\omega)=\frac{2\pi^2}{k_F}\int\frac{q^2dq}{2\pi^2}\,\frac{D^2q}{2\rho s}\,\frac{1}{4\pi^2q}\,\delta(\omega-sq)=\frac{D^2}{8\pi^2k_F\rho s}\int q^2\,\delta(\omega-sq)\,dq .$$

The remaining integral is $\omega^2/s^3$, and so

$$\alpha^2F(\omega)=b\,\omega^2,\qquad b=\frac{D^2}{8\pi^2k_F\rho s^4}.$$

The argument needs electron states of well-defined wave vector. It is not justified when the mean free path is shorter than the phonon wavelength, or when the sample is so thin that its phonons are not three-dimensional.

## (f) Find the power and the cooling laws when both temperatures are far below the Debye temperature.

**Solution.** The Bose functions now cut off the integral at a few $\theta$, so only the form $b\omega^2$ is sampled, and the upper limit may be sent to infinity. With $\omega=\theta x$,

$$\int_0^\infty\frac{\omega^4d\omega}{e^{\omega/\theta}-1}=\theta^5\sum_{n=1}^\infty\int_0^\infty x^4e^{-nx}dx=\theta^5\sum_{n=1}^\infty\frac{4!}{n^5}=24\,\zeta(5)\,\theta^5 .$$

Part (a) then gives

$$P=96\pi\zeta(5)\,N_F\,b\,k_B^5\,(T_e^5-T_L^5).$$

The fifth power can be counted: one factor of $\omega$ is the energy per phonon, one is the width of the electron window, two come from $\alpha^2F$, and one from $d\omega$. If $\alpha^2F$ varied as $\omega^p$, the same substitution would give the power $p+3$.

Insert $N_Fb=D^2/(16\pi^4\rho s^4)$, in which $k_F$ cancels, and restore $\hbar$ and $m$:

$$P=\frac{6\,\zeta(5)\,D^2m^2k_B^5}{\pi^3\hbar^7\rho s^4}\,(T_e^5-T_L^5).$$

For a small difference, $\theta_e^5-\theta_L^5\approx5\theta_L^4(\theta_e-\theta_L)$. With the lattice held at $T_L$, division by $\tfrac{2\pi^2}3N_F\theta_L$ gives the relaxation rate

$$\gamma_{\rm low}=\frac{5\cdot96\pi\zeta(5)\,b\,\theta_L^4}{(2\pi^2/3)\,\theta_L}=\frac{720\,\zeta(5)}{\pi}\,b\,\theta_L^3 .$$

It falls as $T^3$ on cooling, whereas Allen's rate near equilibrium falls as $1/T$ on heating. With the lattice held at $T_L$, the relaxation rate near equilibrium, taken as a function of $T_L$, therefore has a maximum between the two regimes.

Holding the lattice fixed is a real condition here. On cooling, $C_L$ falls as $T^3$ and $C_e$ only as $T$, so the phonons must pass their heat on, for example to a substrate. Otherwise the lattice warms. If the phonons exchange energy among themselves fast enough to keep a common temperature, a small difference then decays at the faster rate $\gamma_{\rm low}(1+C_e/C_L)$.

With the lattice held at zero temperature, $d\theta_e/dt=-(144\zeta(5)b/\pi)\,\theta_e^4$. Since $d(\theta_e^{-3})=-3\theta_e^{-4}d\theta_e$,

$$\theta_e^{-3}(t)=\theta_0^{-3}+\frac{432\,\zeta(5)}{\pi}\,b\,t .$$

The last stage of cooling is slow: at long times $\theta_e$ decreases as $t^{-1/3}$.

## (g) Evaluate both regimes for a model metal.

Take $k_F=1.50$ Å$^{-1}$, $D=6.00$ eV, $\hbar s=0.030$ eV Å and $\rho s^2=0.50$ eV/Å$^3$. There is one ion per electron and one longitudinal Debye branch; transverse phonons and Umklapp processes are left out.

**Solution.** The Debye wave vector is $q_D=(6\pi^2n)^{1/3}$ with $n=k_F^3/(3\pi^2)$, so $q_D=2^{1/3}k_F$. This is below $2k_F$. The model keeps $D$ constant for all its phonons, so $\alpha^2F=b\omega^2$ holds up to the cutoff $\hbar\omega_D=0.030\times1.26\times1.50=0.0567$ eV. The moments are

$$\lambda=2\int_0^{\omega_D}b\,\omega\,d\omega=b\,\omega_D^2,\qquad \langle\omega^2\rangle=\frac2\lambda\,\frac{b\,\omega_D^4}{4}=\frac{\omega_D^2}{2},\qquad \langle\omega^4\rangle=\frac2\lambda\,\frac{b\,\omega_D^6}{6}=\frac{\omega_D^4}{3}.$$

With $\varepsilon_F=8.5725$ eV and $\hbar^2/m=2\varepsilon_F/k_F^2$, the coefficient for phonon energies in eV is

$$b=\frac{D^2k_F}{16\pi^2\varepsilon_F\,(\rho s^2)(\hbar s)^2}=\frac{36\times1.50}{157.91\times8.5725\times0.50\times0.0009}=88.6\ \text{eV}^{-2}.$$

A numerical evaluation of the definition of $\alpha^2F$ with broadened delta functions agrees with this coefficient to about one part in $10^4$. Then $\lambda=88.6\times0.0567^2=0.285$ and $\hbar^2\langle\omega^2\rangle=1.607\times10^{-3}$ eV$^2$.

*Hot electrons.* Let $k_BT_e=0.100$ eV and $k_BT_L=0.025$ eV. The lattice value is below the cutoff energy, but the expansion of the Bose function converges for $\omega<2\pi\theta$, which holds for every phonon here. Free electrons at fixed density have a heat capacity about 0.04% below the formula of part (b) at this $T_e$. Allen's rate is

$$\hbar\gamma=\frac{3\times0.285\times1.607\times10^{-3}}{\pi\times0.100}=0.00437\ \text{eV},\qquad \gamma=6.6\ \text{ps}^{-1}.$$

The first correction is $3.444\times10^{-6}/(12\times1.607\times10^{-3}\times0.0025)=0.071$, which predicts a factor 0.929. The full Bose integral gives 0.934.

For cooling to 0.050 eV at fixed $T_L$, part (d) gives, with $a/\theta_0$ equal to the initial $\gamma$,

$$t=\frac{0.050+0.025\ln3}{0.100}\,\frac1\gamma=\frac{0.775}{6.64\ \text{ps}^{-1}}=117\ \text{fs}.$$

The full integral gives 129 fs, about 10% more than the leading law. This exceeds the initial 7% reduction of the rate because the correction varies as $1/T_e$ and has doubled to 0.143 by the end of the interval.

*Cold electrons.* Let $k_BT_e=4.0\times10^{-4}$ eV and $k_BT_L=2.0\times10^{-4}$ eV, which are 4.64 K and 2.32 K. With $N_F=0.00997$ eV$^{-1}$Å$^{-3}$, the coefficient $96\pi\zeta(5)N_Fb$ is 276 eV$^{-3}$Å$^{-3}$, and

$$\hbar P=276.5\times(1024-32)\times10^{-20}=2.74\times10^{-15}\ \text{eV}^2/\text{Å}^3,$$

or $P=6.7\times10^{11}$ W/m$^3$. Although the lattice is at half the electron temperature, the net power is only $1/32$ below its value for a lattice at zero temperature.

With the lattice held at this $T_L$, the relaxation rate near equilibrium is $\gamma_{\rm low}=0.256$ ns$^{-1}$. It also fixes the time to cool from $\theta_0=4.0\times10^{-4}$ eV to $\theta_1=2.0\times10^{-4}$ eV with the lattice held at zero temperature. The slope of $\theta_e^{-3}$ is $432/720=0.6$ times $\gamma_{\rm low}/\theta_1^3$, so

$$t=\frac{1-(\theta_1/\theta_0)^3}{0.6\,\gamma_{\rm low}}=\frac{0.875}{0.6\times0.256\ \text{ns}^{-1}}=5.7\ \text{ns}.$$

This time uses the bare heat capacity of part (b). At these temperatures phonon dressing raises $C_e$ by a factor close to $1+\lambda$, here nearly 1.3, and lengthens the time by the same factor. The result also rests on two assumptions. The first is a heat sink for the phonons: in this model $C_e/C_L\approx34$ at $k_BT=2.0\times10^{-4}$ eV, so without a sink the lattice would warm and the electrons would cool only slightly. The second is that the electrons keep a Fermi distribution. In a clean metal at a few kelvin, collisions among them can be slower than the cooling, and the time is then only an estimate.

## (h) Can the low-temperature power be predicted from $\lambda$, and where does the fifth-power law end?

**Solution.** In the Debye model $b=\lambda/\omega_D^2$, and the power can be written with $\lambda$. That relation belongs to the assumed spectrum. Adding to $\alpha^2F$ a Gaussian peak of height 0.3 centred at 0.030 eV, which falls to $1/e$ of its height at a distance of 0.003 eV from the centre, raises $\lambda$ from 0.285 to 0.392, yet the power in the cold case is unchanged to all eight printed decimals of the ratio. Thermal electrons at these temperatures cannot emit such phonons in any appreciable number. Using $\lambda/\omega_D^2$ with the new $\lambda$ would overestimate the power by the factor $0.392/0.285=1.38$. The low-temperature power measures $N_Fb$; the high-temperature rate measures $\lambda\langle\omega^2\rangle$.

The upper end of the law follows from the integrand $x^4/(e^x-1)$. Its maximum satisfies $x=4(1-e^{-x})$, or $x\approx3.9$, so for a lattice at zero temperature the power per unit phonon energy peaks near $3.9\,k_BT_e$. For $T_L=T_e/2$ the difference of the Bose functions is $1/(2\sinh x)$, and the peak moves only to $4.0\,k_BT_e$. The Debye cutoff lies at $x=\hbar\omega_D/k_BT_e$. For $T_L=T_e/2$, the ratio of the full power to the fifth-power law is as follows:

- $k_BT_e=0.004$ eV, cutoff at $x=14$: 0.998.
- $k_BT_e=0.010$ eV, cutoff at $x=5.7$: 0.670.
- $k_BT_e=0.020$ eV, cutoff at $x=2.8$: 0.161.

For this ratio of temperatures, the law is accurate to 0.2% when $k_BT_e$ is 7% of the Debye energy and overestimates the power by about half when it is 18%. In the last case the cutoff removes the maximum of the integrand itself. The values behind these comparisons are in the numerical output below.

## Computed values

```
Fermi wave number k_F = 1.50 1/A
deformation constant D = 6.00 eV
hbar * sound speed = 0.030 eV A
modulus rho s^2 = 0.50 eV/A^3
Fermi energy = 8.5725 eV
density of states per spin N_F = 0.009973 1/(eV A^3)
Debye energy = 0.05670 eV
b from formula = 88.6454 1/eV^2
b from broadened deltas = 88.6546 1/eV^2
lambda = 0.28495 (no unit)
<W^2> = 1.607244e-03 eV^2
<W^4> = 3.444309e-06 eV^4
heat capacity, numeric/Sommerfeld = 0.99960
-- hot case --
k_B T_e = 0.100 eV, k_B T_L = 0.025 eV
hbar*gamma, Allen = 0.004373 eV
gamma, Allen = 6.6444 1/ps
hbar*gamma, full Bose integral = 0.004085 eV
full/Allen = 0.93405
factor with first correction = 0.92857
cooling 0.100 to 0.050 eV at fixed T_L:
  Allen law = 116.59 fs
  full law = 128.51 fs
-- cold case --
k_B T_e = 4.0e-04 eV, k_B T_L = 2.0e-04 eV
T_e = 4.642 K, T_L = 2.321 K
hbar*P/(theta_e^5-theta_L^5) = 276.4612 1/(eV^3 A^3)
P/(T_e^5-T_L^5) = 3.1977e+08 W/(m^3 K^5)
hbar*P = 2.74250e-15 eV^2/A^3
P = 6.67560e+11 W/m^3
lambda with added peak = 0.39184 (no unit)
power with/without peak = 1.00000000
hbar*rate near equilibrium at T_L = 1.68530e-07 eV
rate near equilibrium at T_L = 0.25604 1/ns
cooling 4.0e-04 to 2.0e-04 eV, lattice at zero:
  time = 5.6957 ns
full power / fifth-power law, T_L = T_e/2:
  k_B T_e = 0.0004 eV: 1.00000
  k_B T_e = 0.0020 eV: 1.00000
  k_B T_e = 0.0040 eV: 0.99842
  k_B T_e = 0.0100 eV: 0.66979
  k_B T_e = 0.0200 eV: 0.16128
```
